# Why relaxed tunnel contacts in series have Fano factor 1/N: verification in Python

```python
"""Shot noise of N identical tunnel contacts in series, islands relaxed to the lattice.

Result under test: F = S/(2 e I) = coth(u/2)/N, which tends to 1/N for u >> 1.
S: one-sided low-frequency current noise; I: mean current; e: elementary charge;
u: bias energy of ONE contact divided by kT. The source has zero impedance.
Model tests use e = 1 and R = 1; the silicon example uses SI units and eV.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy import constants as const


def counting_noise(shape, moves):
    """Exact zero-frequency noise of a Markov process on a grid of states.

    moves: (step, rate in each state, sign with which the hop is counted).
    Returns current, bare Poisson part of F, and correlation part of F.
    """
    coords = np.indices(shape).reshape(len(shape), -1)
    size = coords.shape[1]
    limits = np.array(shape)[:, None]
    generator = sp.csr_matrix((size, size))
    net = sp.csr_matrix((size, size))
    total = sp.csr_matrix((size, size))
    for step, rate, sign in moves:
        target = coords + np.array(step, dtype=int)[:, None]
        allowed = np.all((target >= 0) & (target < limits), axis=0)
        source = np.flatnonzero(allowed)
        goal = np.ravel_multi_index(tuple(target[:, allowed]), shape)
        hop = sp.csr_matrix((rate[allowed], (goal, source)), shape=(size, size))
        leave = np.bincount(source, weights=rate[allowed], minlength=size)
        generator = generator + hop - sp.diags(leave)
        if sign:
            net = net + sign * hop
            total = total + hop
    generator = generator.tocsc()
    ref = size // 2
    keep = np.delete(np.arange(size), ref)
    reduced = generator[keep, :][:, keep].tocsc()
    factor = splu(reduced, permc_spec="MMD_AT_PLUS_A")
    prob = np.ones(size)
    column = generator[:, [ref]].toarray().ravel()
    prob[keep] = factor.solve(-column[keep])
    prob /= prob.sum()
    flux = net @ prob
    current = flux.sum()
    response = np.zeros(size)
    response[keep] = factor.solve((current * prob - flux)[keep])
    response -= prob * response.sum()
    bare = (total @ prob).sum() / current
    correlation = 2 * (net @ response).sum() / current
    return current, bare, correlation


def tunnel_rate(gain, kT, resistance):
    """Golden-rule rate for an electron that gains the energy 'gain'."""
    x = np.asarray(gain, dtype=float) / kT
    x = np.where(np.abs(x) < 1e-9, 1e-9, x)
    return kT * x / (-np.expm1(-x)) / resistance


def charged_chain(N, bias, kT, charging, half, resistances=None, counted=0):
    """Master equation for island charges; charging = e^2/C of one contact."""
    resistances = np.ones(N) if resistances is None else resistances
    shape = (2 * half + 1,) * (N - 1)
    number = np.indices(shape).reshape(N - 1, -1) - half
    laplace = 2 * np.eye(N - 1) - np.eye(N - 1, k=1) - np.eye(N - 1, k=-1)
    stiffness = charging * np.linalg.inv(laplace)
    level = np.zeros((N + 1, number.shape[1]))
    level[0] = N * bias
    level[1:-1] = bias * (N - np.arange(1, N))[:, None] + stiffness @ number
    moves = []
    for k in range(N):
        step = np.zeros(N - 1, dtype=int)
        if k > 0:
            step[k - 1] -= 1
        if k < N - 1:
            step[k] += 1
        self_energy = step @ stiffness @ step / 2
        drop = level[k] - level[k + 1]
        sign = 1 if k == counted else 0
        moves.append((step, tunnel_rate(drop - self_energy, kT, resistances[k]), sign))
        moves.append((-step, tunnel_rate(-drop - self_energy, kT, resistances[k]), -sign))
    return counting_noise(shape, moves)


# --- one contact: rates and noise integrated directly from Fermi functions
u_test = 3.0
grid = np.linspace(-40, 45, 85001)
spacing = grid[1] - grid[0]
left, right = expit(u_test - grid), expit(-grid)
forward = np.sum(left * (1 - right)) * spacing
backward = np.sum(right * (1 - left)) * spacing
assert abs(forward - tunnel_rate(u_test, 1, 1)) < 1e-6
assert abs(backward - tunnel_rate(-u_test, 1, 1)) < 1e-6
single_fano = (forward + backward) / (forward - backward)
assert abs(single_fano - 1 / np.tanh(u_test / 2)) < 1e-6

# --- charge sent round the circuit by one tunnel event, unequal capacitances
N_example = 8
caps = np.random.default_rng(4).uniform(0.5, 2.0, N_example)
cap_matrix = np.diag(caps[:-1] + caps[1:])
cap_matrix -= np.diag(caps[1:-1], 1) + np.diag(caps[1:-1], -1)
cond_matrix = 2 * np.eye(N_example - 1)
cond_matrix -= np.eye(N_example - 1, k=1) + np.eye(N_example - 1, k=-1)
events = np.zeros((N_example - 1, N_example))
for k in range(N_example):
    if k > 0:
        events[k - 1, k] -= 1
    if k < N_example - 1:
        events[k, k] += 1
potential = np.linalg.solve(cap_matrix, events)
time_step = 0.01
propagator = expm(-np.linalg.solve(cap_matrix, cond_matrix) * time_step)
event_charge = np.zeros(N_example)
event_charge[-1] = 1.0
for _ in range(20000):
    later = propagator @ potential
    event_charge += 0.5 * time_step * (potential[-1] + later[-1])
    potential = later
assert np.max(np.abs(event_charge - 1 / N_example)) < 1e-3

# --- full counting noise of chains with weak charging, bias far above kT
chain_results = {
    2: charged_chain(2, 1.0, 1 / 20, 0.05, 40),
    3: charged_chain(3, 1.0, 1 / 20, 0.05, 22),
    4: charged_chain(4, 1.0, 1 / 20, 0.20, 9),
}
for N, (_, bare, correlation) in chain_results.items():
    assert abs(N * (bare + correlation) - 1) < 0.01
    assert abs(bare - 1) < 0.01
last_contact = charged_chain(3, 1.0, 1 / 20, 0.05, 22, counted=2)
assert abs(sum(last_contact[1:]) - sum(chain_results[3][1:])) < 1e-6

# --- unequal resistances 1 and 2
unequal = sum(charged_chain(2, 1.0, 1 / 30, 0.05, 60, np.array([1.0, 2.0]))[1:])
assert abs(unequal - 5 / 9) < 0.005

# --- thermal crossover, u = 2, and its approach as charging gets weaker
crossover_formula = 1 / (3 * np.tanh(1.0))
crossover_strong = sum(charged_chain(3, 2.0, 1.0, 0.20, 32)[1:])
crossover_weak = sum(charged_chain(3, 2.0, 1.0, 0.05, 32)[1:])
assert abs(crossover_weak - crossover_formula) < 0.01
assert abs(crossover_weak - crossover_formula) < abs(crossover_strong - crossover_formula)

# --- elastic islands: occupations of 'levels' states per island, N = 3
levels = 40
n1, n2 = np.indices((levels + 1, levels + 1)).reshape(2, -1).astype(float)
elastic_moves = [
    ([1, 0], levels - n1, 1),
    ([-1, 1], n1 * (levels - n2) / levels, 0),
    ([1, -1], n2 * (levels - n1) / levels, 0),
    ([0, -1], n2, 0),
]
elastic_three = sum(counting_noise((levels + 1, levels + 1), elastic_moves)[1:])


def elastic_fano(N):
    return 1 / 3 + 2 / (3 * N**2)


assert abs(elastic_three - elastic_fano(3)) < 0.005
occupation = 1 - np.arange(N_example + 1) / N_example
pair = occupation[:-1] + occupation[1:] - 2 * occupation[:-1] * occupation[1:]
assert abs(pair.mean() - elastic_fano(N_example)) < 1e-12


def hot_fano(N):
    """Islands at their own electron temperature, no heat lost to the lattice."""
    x = np.arange(N + 1) / N
    temperature = np.maximum(np.sqrt(3 * x * (1 - x)) / np.pi, 2e-3)
    energy = np.linspace(-4, 5, 18001)
    width = energy[1] - energy[0]
    f = expit((1 - x[:, None] - energy) / temperature[:, None])
    heat = np.sum(energy * (f[:-1] - f[1:]), axis=1) * width
    assert np.max(np.abs(heat * N / 0.5 - 1)) < 0.01
    source = np.sum(f[:-1] + f[1:] - 2 * f[:-1] * f[1:], axis=1) * width
    return source.sum() / N


hot_two, hot_example, hot_long = hot_fano(2), hot_fano(N_example), hot_fano(100)
assert abs(hot_long - np.sqrt(3) / 4) < 0.01

# --- example: nickel silicide on n+ silicon, rough typical values, SI units
q, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
temperature = 4.2
doping = 3e25
barrier = 0.65
contact_resistivity = 1e-9
side = 0.3e-6
contact_bias = 0.010
permittivity = 11.7 * const.epsilon_0
mass_light, mass_heavy = 0.19, 0.92
area = side**2
resistance = contact_resistivity / area
current = contact_bias / resistance
kT_eV = kB * temperature / q
u = contact_bias / kT_eV
fano = 1 / (N_example * np.tanh(u / 2))
noise = 2 * q * current * fano
johnson = 4 * kB * temperature / (N_example * resistance)
u_one_percent = 2 * np.arctanh(1 / 1.01)
fano_room = 1 / (N_example * np.tanh(contact_bias * q / (2 * kB * 300)))

# carriers, depletion layer, charging
mass_dos = (mass_heavy * mass_light**2) ** (1 / 3)
k_fermi = (3 * np.pi**2 * doping / 6) ** (1 / 3)
fermi = hbar**2 * k_fermi**2 / (2 * mass_dos * m0) / q
bending = barrier + fermi
depletion = np.sqrt(2 * permittivity * bending / (q * doping))
capacitance = permittivity * area / depletion
charging_energy = q / (2 * capacitance)
relax_frequency = 1 / (2 * np.pi * resistance * capacitance)


def tunnel_exponent(e_x, psi, mass):
    """WKB exponent through the parabolic barrier; energies in eV from band edge."""
    e00 = hbar / 2 * np.sqrt(doping / (mass * m0 * permittivity))
    return (np.sqrt(psi * (psi - e_x)) - e_x * np.arccosh(np.sqrt(psi / e_x))) / e00


turning = depletion * (1 - np.sqrt(fermi / bending))
direct = quad(lambda x: 2 / hbar * np.sqrt(2 * mass_light * m0 * q * max(
    bending * (1 - x / depletion) ** 2 - fermi, 0.0)), 0, turning)[0]
assert abs(direct / tunnel_exponent(fermi, bending, mass_light) - 1) < 1e-4
peak_transmission = np.exp(-direct)

nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2


def current_density(v, group):
    """Zero-temperature tunnel current density (A/m^2), v > 0 is forward bias."""
    mass, parallel, valleys = group
    total_energy = fermi - v + v * nodes
    e_x = total_energy[:, None] * nodes
    transmitted = np.exp(-tunnel_exponent(e_x, barrier + fermi - v, mass))
    inner = total_energy * (transmitted @ weights)
    modes = parallel * m0 / (2 * np.pi * hbar**2) * q
    return valleys * 2 * q**2 / const.h * modes * v * (weights @ inner)


light = (mass_light, np.sqrt(mass_light * mass_heavy), 4)
heavy = (mass_heavy, mass_light, 2)


def total_density(v):
    return current_density(v, light) + current_density(v, heavy)


small = 1e-4
wkb_resistivity = small / total_density(small)
heavy_share = current_density(small, heavy) / total_density(small)
v_forward = brentq(lambda v: total_density(v) + total_density(v - 2 * contact_bias),
                   0.5 * contact_bias, 1.5 * contact_bias)


def differential_resistance(v):
    return 2 * small / (total_density(v + small) - total_density(v - small))


r_forward = differential_resistance(v_forward)
r_reverse = differential_resistance(v_forward - 2 * contact_bias)
asymmetry_factor = 2 * (r_forward**2 + r_reverse**2) / (r_forward + r_reverse) ** 2

# relaxation and heating of a silicon island; hot_island takes the heat as spread evenly,
# but it travels only about 0.16 um, so electrons under a contact reach roughly 5 to 6 K
island_volume = 4e-6 * 4e-6 * 0.1e-6
phonon_coupling = 1e8
island_power = current * contact_bias
hot_island = (temperature**5 + island_power / (phonon_coupling * island_volume)) ** 0.2
state_density = 1.5 * doping / (fermi * q)
dwell_time = q**2 * state_density * island_volume * resistance / 2
heat_capacity = np.pi**2 / 3 * kB**2 * state_density * temperature
cooling_time = heat_capacity / (5 * phonon_coupling * temperature**4)

# silicon access resistance (two contacts per silicon island), spread, 1/f noise
sheet_resistance = 2.5e-5 / 0.1e-6
access = sheet_resistance / np.pi * np.log(3e-6 / (side / np.sqrt(np.pi))) / 2
access_factor = (1 + 2 * access / (u * resistance)) / (1 + access / resistance) ** 2
spread = 0.10
frequency = 1e7
flicker_limit = 0.01 * 2 * q * frequency / current

print(f"One contact, u = 3: F integrated = {single_fano:.4f}")
print(f"Charge per event, N = 8: {event_charge.min():.4f} to {event_charge.max():.4f} e")
for N, (_, bare, correlation) in chain_results.items():
    print(f"Master equation N = {N}: bare {bare:.4f}, feedback {correlation:.4f}, "
          f"F = {bare + correlation:.4f}")
print(f"Resistances 1 and 2: F = {unequal:.4f} (formula {5 / 9:.4f})")
print(f"N = 3, u = 2: F formula = {crossover_formula:.4f}")
print(f"  e^2/C = 0.20 kT: F = {crossover_strong:.4f}; 0.05 kT: F = {crossover_weak:.4f}")
print(f"Elastic N = 3: F = {elastic_three:.4f} (formula {elastic_fano(3):.4f})")
print(f"Elastic N = 2: F = {elastic_fano(2):.4f}; N = 8: F = {elastic_fano(8):.4f}")
print(f"Hot islands: F = {hot_two:.4f} (N=2), {hot_example:.4f} (N=8), {hot_long:.4f} (N=100)")
print(f"Limit sqrt(3)/4 = {np.sqrt(3) / 4:.4f}")
print("EXAMPLE: NiSi / n+ Si chain, rough typical inputs")
print(f"Contacts N = {N_example}; temperature = {temperature} K; kT = {kT_eV * 1e3:.3f} meV")
print(f"Doping = {doping * 1e-6:.1e} cm^-3; barrier = {barrier} eV")
print(f"Contact resistivity = {contact_resistivity * 1e4:.1e} ohm cm^2")
print(f"Contact side = {side * 1e6:.1f} um; resistance = {resistance / 1e3:.2f} kohm")
print(f"Bias per contact = {contact_bias * 1e3:.1f} mV; whole chain = "
      f"{N_example * contact_bias * 1e3:.1f} mV; u = {u:.1f}")
print(f"Current = {current * 1e6:.3f} uA")
print(f"Fano factor = {fano:.4f}")
print(f"Chain noise S = {noise:.3e} A^2/Hz; one contact 2eI = {2 * q * current:.3e} A^2/Hz")
print(f"Zero-bias thermal noise of chain = {johnson:.3e} A^2/Hz")
print(f"u for 1 percent thermal excess = {u_one_percent:.2f}")
print(f"  bias per contact: {u_one_percent * kT_eV * 1e3:.2f} mV at 4.2 K, "
      f"{u_one_percent * kB * 300 / q * 1e3:.0f} mV at 300 K")
print(f"Same bias at 300 K: F = {fano_room:.3f}")
print("NEGLECTED EFFECTS")
print(f"Fermi energy = {fermi * 1e3:.1f} meV; depletion width = {depletion * 1e9:.2f} nm")
print(f"Capacitance = {capacitance * 1e15:.2f} fF; e^2/(2C) = {charging_energy * 1e3:.4f} meV")
print(f"Charge-relaxation frequency 1/(2 pi RC) = {relax_frequency / 1e9:.2f} GHz")
print(f"WKB peak transmission, light valleys (order of magnitude) = {peak_transmission:.2e}")
print(f"WKB contact resistivity = {wkb_resistivity * 1e4:.2e} ohm cm^2")
print(f"Heavy-valley share of conductance = {heavy_share:.2e}")
print(f"Rough WKB forward/reverse differential resistance ratio = {r_forward / r_reverse:.4f}")
print(f"  factor on F from this asymmetry (excess over one may be twice as large) = {asymmetry_factor:.5f}")
print(f"Island volume = {island_volume * 1e18:.2f} um^3; "
      f"phonon coupling = {phonon_coupling:.0e} W m^-3 K^-5")
print(f"Power per island = {island_power * 1e9:.2f} nW; electron temp. if heat spread evenly = {hot_island:.2f} K")
print(f"Dwell time = {dwell_time * 1e6:.2f} us; cooling time = {cooling_time * 1e9:.3f} ns")
print(f"Silicon sheet = {sheet_resistance:.0f} ohm/sq; access per contact, unbounded sheet = {access:.0f} ohm")
print(f"  factor on F from access resistance, unbounded sheet = {access_factor:.4f}")
print(f"Resistance spread {spread:.0%}: factor on F for a long chain = {1 + spread**2:.3f}")
print(f"1/f noise: f*S_R/R^2 of one contact below {flicker_limit:.1e}")
print(f"  keeps its share under 1 percent at {frequency / 1e6:.0f} MHz")
print("no test failed")
```

Output:

```
One contact, u = 3: F integrated = 1.1048
Charge per event, N = 8: 0.1250 to 0.1250 e
Master equation N = 2: bare 1.0000, feedback -0.5000, F = 0.5000
Master equation N = 3: bare 1.0000, feedback -0.6667, F = 0.3333
Master equation N = 4: bare 1.0000, feedback -0.7500, F = 0.2500
Resistances 1 and 2: F = 0.5556 (formula 0.5556)
N = 3, u = 2: F formula = 0.4377
  e^2/C = 0.20 kT: F = 0.4385; 0.05 kT: F = 0.4379
Elastic N = 3: F = 0.4080 (formula 0.4074)
Elastic N = 2: F = 0.5000; N = 8: F = 0.3438
Hot islands: F = 0.5833 (N=2), 0.4448 (N=8), 0.4332 (N=100)
Limit sqrt(3)/4 = 0.4330
EXAMPLE: NiSi / n+ Si chain, rough typical inputs
Contacts N = 8; temperature = 4.2 K; kT = 0.362 meV
Doping = 3.0e+19 cm^-3; barrier = 0.65 eV
Contact resistivity = 1.0e-05 ohm cm^2
Contact side = 0.3 um; resistance = 11.11 kohm
Bias per contact = 10.0 mV; whole chain = 80.0 mV; u = 27.6
Current = 0.900 uA
Fano factor = 0.1250
Chain noise S = 3.605e-26 A^2/Hz; one contact 2eI = 2.884e-25 A^2/Hz
Zero-bias thermal noise of chain = 2.609e-27 A^2/Hz
u for 1 percent thermal excess = 5.30
  bias per contact: 1.92 mV at 4.2 K, 137 mV at 300 K
Same bias at 300 K: F = 0.654
NEGLECTED EFFECTS
Fermi energy = 33.2 meV; depletion width = 5.43 nm
Capacitance = 1.72 fF; e^2/(2C) = 0.0466 meV
Charge-relaxation frequency 1/(2 pi RC) = 8.34 GHz
WKB peak transmission, light valleys (order of magnitude) = 1.66e-04
WKB contact resistivity = 1.14e-05 ohm cm^2
Heavy-valley share of conductance = 4.06e-06
Rough WKB forward/reverse differential resistance ratio = 1.5875
  factor on F from this asymmetry (excess over one may be twice as large) = 1.05156
Island volume = 1.60 um^3; phonon coupling = 1e+08 W m^-3 K^-5
Power per island = 9.00 nW; electron temp. if heat spread evenly = 4.24 K
Dwell time = 1.93 us; cooling time = 0.143 ns
Silicon sheet = 250 ohm/sq; access per contact, unbounded sheet = 114 ohm
  factor on F from access resistance, unbounded sheet = 0.9805
Resistance spread 10%: factor on F for a long chain = 1.010
1/f noise: f*S_R/R^2 of one contact below 3.6e-08
  keeps its share under 1 percent at 10 MHz
no test failed
```
